# s-Wave Photodetachment in a Magnetic Field: Landau Thresholds and Their Regularization: a numerical check

```python
# Result under test: s-wave photodetachment in a magnetic field B follows
#   sigma ~ Im Q / |1 + a Q|^2,   Q = sum_n i/k_n (regularized),
# with inverse square-root peaks at the Landau thresholds n + 1/2 when a = 0,
# and with peaks made finite by the scattering length a and by ion motion.
# Units inside: hbar = electron mass = cyclotron frequency = 1, so the magnetic
# length is 1.  e = electron energy, a = scattering length, Q = outgoing
# logarithmic derivative at the core (free space: Q = i k).
# s = thermal ion speed per axis, b = s/sqrt(2) = motional energy width,
# d = standard deviation of the Doppler shift.
import numpy as np
from scipy import constants as sc
from scipy.special import wofz, eval_laguerre
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def landau_Q(e):
    """Regularized channel sum: explicit terms plus Euler-Maclaurin tail."""
    e = np.asarray(e, dtype=complex)
    count = 60
    n = np.arange(count)
    head = (1j / np.sqrt(2 * (e[..., None] - n - 0.5))).sum(axis=-1)
    A = count + 0.5 - e
    tail = (-2 * np.sqrt(A) + 0.5 / np.sqrt(A) + A**-1.5 / 24) / np.sqrt(2)
    return head + tail


def cross_section(e, a):
    Q = landau_Q(e)
    return Q.imag / abs(1 + a * Q)**2


# --- Q against the Green function at a small distance z along the field
def green_minus_pole(z, e):
    n = np.arange(int(0.5 * (32 / z)**2))
    k = np.sqrt(2 * (e - n - 0.5) + 0j)
    return np.sum(1j / k * np.exp(1j * k * z)) - 1 / z


Q_direct = 2 * green_minus_pole(0.02, 1.8) - green_minus_pole(0.04, 1.8)
err_Q = abs(Q_direct - landau_Q(1.8))
assert err_Q < 5e-3        # remaining error is of second order in z

# --- closed-orbit form, at complex energy so that the orbit sum converges
ec = 6.3 + 0.15j
j = np.arange(1, 60)
orbits = np.sum((-1.0)**j * np.sqrt(2 / j)
                * np.exp(1j * (2 * np.pi * j * ec - np.pi / 4)))
err_orbit = abs(1j * (2 * np.sqrt(ec) + orbits) - np.sqrt(2) * landau_Q(ec))
assert err_orbit < 3e-3    # neglected term is of order e**(-3/2)/48


# --- cross-section formula against a finite-range separable potential
def gauss_element(r1, r2, e):
    """<gauss r1| (e - H_B)^-1 |gauss r2> summed over Landau channels."""
    n = np.arange(600000)
    p1, p2 = 0.5 + 1 / r1**2, 0.5 + 1 / r2**2
    k = np.sqrt(2 * (e - n - 0.5) + 0j)
    transverse = 2 * np.pi * np.exp(
        n * (np.log1p(-1 / p1) + np.log1p(-1 / p2))) / (p1 * p2)
    along = -1j / k * 2 * np.pi * r1 * r2 * wofz(
        k * np.sqrt((r1**2 + r2**2) / 2))
    return np.sum(transverse * along)


def free_element(r1, r2):
    """Same element without field at zero energy."""
    return (-8 * np.pi * (r1 * r2)**3 * np.sqrt(np.pi / 2)
            / np.sqrt(r1**2 + r2**2))


r_pot, r_src = 0.005, 0.006
pot0 = (2 * np.pi)**1.5 * r_pot**3
src0 = (2 * np.pi)**1.5 * r_src**3
err_sigma = 0.0
for e in (1.40, 1.495, 1.505, 1.6, 2.0):
    g_ss = gauss_element(r_src, r_src, e)
    g_sp = gauss_element(r_src, r_pot, e)
    g_pp = gauss_element(r_pot, r_pot, e)
    for a in (0.2, -0.2):
        T = 2 * np.pi * a
        strength = T / (pot0**2 + T * free_element(r_pot, r_pot))
        response = -(g_ss + strength * g_sp**2 / (1 - strength * g_pp)).imag
        amplitude = src0 + free_element(r_src, r_pot) * T / pot0
        predicted = amplitude**2 / (2 * np.pi) * cross_section(e, a)
        err_sigma = max(err_sigma, abs(response / predicted - 1))
assert err_sigma < 0.02    # effective-range correction of the finite potential

# --- motional factor against diagonalization in crossed fields (level n = 1)
force, time, h = 0.6, 1.5, 0.05
x = h * np.arange(-280, 281)
ky = np.linspace(-8, 8, 81)
returned = 0j
for k in ky:
    diag = 1 / h**2 + 0.5 * (x + k)**2 + force * x
    val, vec = eigh_tridiagonal(diag, np.full(x.size - 1, -0.5 / h**2),
                                select='i', select_range=(1, 1))
    returned += vec[280, 0]**2 / h * np.exp(-1j * val[0] * time)
returned *= (ky[1] - ky[0]) / (2 * np.pi)
q = force * time
expected = (np.exp(-1j * (1.5 + force**2 / 2) * time - q**2 / 4)
            * eval_laguerre(1, q**2 / 2) / (2 * np.pi))
err_cross = abs(returned - expected) / abs(expected)
assert err_cross < 5e-3    # finite-difference error of order h**2

# --- model parameters
B, mass_u, temp, photon_eV, a_bohr = 1.0, 32.0, 300.0, 2.0, 5.0
omega = sc.e * B / sc.m_e
length = np.sqrt(sc.hbar / (sc.e * B))
f_c = omega / (2 * np.pi) / 1e9                       # GHz
speed = np.sqrt(sc.k * temp / (mass_u * sc.atomic_mass))
s = speed / (length * omega)
b = s / np.sqrt(2)
d = photon_eV * sc.e / (sc.hbar * omega) * speed / sc.c
a = a_bohr * sc.physical_constants['Bohr radius'][0] / length

# --- peak made finite by the final-state interaction (threshold e = 1.5)
delta = np.logspace(-7, -2, 20001)
shape = cross_section(1.5 + delta, a)
top = np.argmax(shape)
assert abs(delta[top] / (a**2 / 2) - 1) < 0.05        # corrections of order a
assert abs(shape[top] * 2 * a - 1) < 0.05
tiny = 1e-10
for sign in (1, -1):
    edge = float(cross_section(1.5 + tiny, sign * a))
    assert abs(edge / (np.sqrt(2 * tiny) / a**2) - 1) < 0.01

# --- negative scattering length: narrow resonance below the threshold
res = brentq(lambda y: 1 - a * float(landau_Q(1.5 - y).real), 1e-6, 1e-2)
open_part = float(landau_Q(1.5 - res).imag)
half_width = a**3 * open_part
window = np.linspace(-10, 10, 4001) * half_width
values = cross_section(1.5 - res + window, -a)
area = np.sum((values[1:] + values[:-1]) / 2) * (window[1] - window[0])
area /= 2 / np.pi * np.arctan(10)                     # add Lorentzian wings
assert abs(area / (np.pi * a) - 1) < 0.03

# --- broadened inverse square root from the characteristic function
u = np.linspace(0, 20, 8001)
w = np.full(u.size, u[1] - u[0])
w[0] /= 2
t = u**2
front = 2 * np.exp(-1j * np.pi / 4) / np.sqrt(np.pi)


def thermal_factor(n, b, d):
    y = (b * t)**2
    return (1 - y)**n / (1 + y)**(n + 1) * np.exp(-(d * t)**2 / 2)


def smooth_root(dl, factor):
    return front * (np.exp(1j * np.outer(np.atleast_1d(dl), t)) @ (w * factor))


tail_val = smooth_root(-0.7, thermal_factor(0, 1.0, 0.0))[0].real
assert abs(tail_val - np.sqrt(np.pi) / 2 * np.exp(-0.7)) < 1e-3

# direct integration over position, ion speed and Doppler shift, level n = 1
xs = np.linspace(-6, 6, 401)
weight_x = 2 * xs**2 * np.exp(-xs**2) / np.sqrt(np.pi) * (xs[1] - xs[0])
gv, gw = np.polynomial.legendre.leggauss(60)
v = 3.5 * (gv + 1)
weight_v = 3.5 * gw * v * np.exp(-v**2 / 2)
hu, hw = np.polynomial.legendre.leggauss(200)
err_peak = 0.0
for dl in (-0.05, 0.02, 0.15):
    umax = np.sqrt(dl + 1.2)
    uu = umax * (hu + 1) / 2
    kernel = np.zeros(uu.size)
    for vi, wi in zip(v, weight_v):
        z = (dl - uu[:, None]**2 - s * vi * xs[None, :]) / d
        kernel += wi * (np.exp(-z**2 / 2) @ weight_x)
    direct = np.sum(umax * hw * kernel) / (d * np.sqrt(2 * np.pi))
    fourier = smooth_root(dl, thermal_factor(1, b, d))[0].real
    err_peak = max(err_peak, abs(direct / fourier - 1))
assert err_peak < 5e-3

# --- is the interaction negligible once the ion moves at its rms speed?
qv = np.sqrt(2) * s * t
one_speed = np.exp(-qv**2 / 4)
near = np.linspace(-0.3, 0.3, 121)
aQ_moving = a / np.sqrt(2) * np.max(abs(smooth_root(near, one_speed)))
assert aQ_moving < 0.1

# --- complete broadened spectrum
energy = np.arange(0, 4.6, 0.005)
levels = sum(np.exp(-1j * (n + 0.5) * t) * thermal_factor(n, b, d)
             for n in range(6))
spectrum = smooth_root(energy, levels).real / np.sqrt(2)

print(f"field {B:.1f} T, ion mass {mass_u:.0f} u, temperature {temp:.0f} K")
print(f"photon energy {photon_eV:.1f} eV, |a| = {a_bohr:.1f} Bohr radii")
print(f"magnetic length {length*1e9:.2f} nm, |a|/l = {a:.5f}")
print(f"cyclotron frequency {f_c:.3f} GHz")
print(f"Landau spacing {sc.hbar*omega/sc.e*1e3:.4f} meV")
print(f"thermal speed per axis {speed:.1f} m/s")
print(f"motional width b/h {b*f_c:.3f} GHz, b/spacing {b:.4f}")
print(f"Doppler std dev {d*f_c:.3f} GHz, d/spacing {d:.4f}")
for n in range(4):
    print(f"motional std dev, level {n}: {np.sqrt(2*(2*n+1))*b*f_c:.2f} GHz")
print(f"neglected mean drift energy/h {s**2*f_c*1e3:.1f} MHz")
print(f"ion cyclotron frequency "
      f"{sc.e*B/(mass_u*sc.atomic_mass)/(2*np.pi)/1e3:.1f} kHz")
print("fixed core (infinite ion mass), threshold n=1, signal in units 1/l:")
print(f" a>0 peak offset {delta[top]*f_c*1e3:.3f} MHz, height {shape[top]:.2f}")
print(f" estimates: offset {a**2/2*f_c*1e3:.3f} MHz, height {1/(2*a):.2f}")
print(f" a<0 resonance {res*f_c*1e3:.3f} MHz below threshold")
print(f" its estimated half width {half_width*f_c*1e6:.2f} kHz, height {values.max():.0f}")
print(f" its area {area:.5f}, estimate pi|a|/l {np.pi*a:.5f} (energy/spacing)")
print(f" bare root-peak area over one spacing {np.sqrt(2):.4f}")
print(f"largest |aQ| at rms transverse speed, n=0 channel: {aQ_moving:.4f}")
print("moving ions, a=0, signal in units 1/l (Wigner = sqrt(2e)):")
for n in range(4):
    zone = np.where((energy > n + 0.2) & (energy < n + 1.0))[0]
    ip = zone[np.argmax(spectrum[zone])]
    zone = np.where((energy > energy[ip]) & (energy < n + 1.5))[0]
    it = zone[np.argmin(spectrum[zone])]
    print(f" n={n} peak e={energy[ip]:.3f} signal {spectrum[ip]:.3f} "
          f"Wigner {np.sqrt(2*energy[ip]):.3f}")
    print(f"     trough e={energy[it]:.3f} signal {spectrum[it]:.3f} "
          f"Wigner {np.sqrt(2*energy[it]):.3f}")
print(f"test: Green function, absolute error {err_Q:.1e}")
print(f"test: closed-orbit sum, absolute error {err_orbit:.1e}")
print(f"test: separable potential, relative error {err_sigma:.1e}")
print(f"test: crossed fields, relative error {err_cross:.1e}")
print(f"test: broadened peak, relative error {err_peak:.1e}")
print("all good")
```

Running it gives:

```
field 1.0 T, ion mass 32 u, temperature 300 K
photon energy 2.0 eV, |a| = 5.0 Bohr radii
magnetic length 25.66 nm, |a|/l = 0.01031
cyclotron frequency 27.992 GHz
Landau spacing 0.1158 meV
thermal speed per axis 279.2 m/s
motional width b/h 1.225 GHz, b/spacing 0.0438
Doppler std dev 0.450 GHz, d/spacing 0.0161
motional std dev, level 0: 1.73 GHz
motional std dev, level 1: 3.00 GHz
motional std dev, level 2: 3.87 GHz
motional std dev, level 3: 4.58 GHz
neglected mean drift energy/h 107.2 MHz
ion cyclotron frequency 479.9 kHz
fixed core (infinite ion mass), threshold n=1, signal in units 1/l:
 a>0 peak offset 1.544 MHz, height 49.00
 estimates: offset 1.489 MHz, height 48.48
 a<0 resonance 1.457 MHz below threshold
 its estimated half width 21.71 kHz, height 13296
 its area 0.03146, estimate pi|a|/l 0.03240 (energy/spacing)
 bare root-peak area over one spacing 1.4142
largest |aQ| at rms transverse speed, n=0 channel: 0.0357
moving ions, a=0, signal in units 1/l (Wigner = sqrt(2e)):
 n=0 peak e=0.525 signal 3.173 Wigner 1.025
     trough e=1.210 signal 0.871 Wigner 1.556
 n=1 peak e=1.585 signal 2.968 Wigner 1.780
     trough e=2.175 signal 1.468 Wigner 2.086
 n=2 peak e=2.620 signal 3.082 Wigner 2.289
     trough e=3.145 signal 1.959 Wigner 2.508
 n=3 peak e=3.585 signal 3.349 Wigner 2.678
     trough e=4.125 signal 2.386 Wigner 2.872
test: Green function, absolute error 9.5e-04
test: closed-orbit sum, absolute error 1.3e-03
test: separable potential, relative error 8.7e-03
test: crossed fields, relative error 7.6e-04
test: broadened peak, relative error 1.6e-11
all good
```
